# The dimer-to-atom pressure ratio for congruent free evaporation, part 1

(Sections cited here and not found follow in the second part.)

## First half: from molecular fluxes to the congruent pressures

A compound AB that evaporates into vacuum as atoms A and dimers B\(_2\) loses its two elements in equal numbers when

\[
\frac{p_2}{p_A}=r,\qquad r=\frac12\sqrt{\frac{m_2}{m_A}} .
\]

Here \(p_A\) and \(p_2\) are the pressures of A and B\(_2\), \(m_A\) is the mass of an atom A, and \(m_2\) is the mass of a whole dimer, twice that of an atom B. The factor \(1/2\) counts the two atoms in a dimer. The square root appears because heavy molecules leave more slowly than light ones at the same pressure.

The word "pressure" needs care, since a solid in vacuum has no vapour at rest above it. In this statement \(p_A\) and \(p_2\) are the pressures of the vapour that would balance the surface: if such a vapour were present, as many molecules of each kind would condense as evaporate. The statement also assumes that both species leave at the temperature \(T\) of the surface and with equal evaporation coefficients, that nothing returns, and that no other species carries A or B away.

### One species leaving a surface

Take first a single species of molecular mass \(m\). Let its balancing vapour have number density \(n\) and pressure \(p=nkT\), where \(k\) is the Boltzmann constant. The velocity component \(v\) along the surface normal has the Maxwell distribution

\[
f(v)=n\sqrt{\frac{a}{\pi}}\;e^{-av^2},\qquad a=\frac{m}{2kT}.
\]

The number of molecules that strike the surface per unit area and time is the integral of speed times density over one direction of motion:

\[
J=\int_0^\infty v f(v)\,dv
 =n\sqrt{\frac{a}{\pi}}\int_0^\infty v\,e^{-av^2}dv .
\]

With \(w=av^2\) one has \(v\,dv=dw/(2a)\), so the last integral is \(1/(2a)\). Therefore

\[
J=\frac{n}{2\sqrt{\pi a}}=n\sqrt{\frac{kT}{2\pi m}}
 =\frac{p}{\sqrt{2\pi m kT}},
\]

where the last form uses \(n=p/(kT)\).

A fraction \(\alpha\) of the arriving molecules condenses. In balance the surface must emit the same number, \(\alpha J\). Emission is a property of the surface, so if the vapour is removed and the surface keeps its state, it goes on emitting \(\alpha J\). The coefficient \(\alpha\) is the evaporation coefficient. A common value for both species cancels from every ratio below. I set \(\alpha=1\) for absolute fluxes and return to unequal values in the second half.

The real vapour just outside the solid contains the outgoing half of the distribution and no incoming half. For \(\alpha=1\) its density is \(n/2\), because \(f\) is even in \(v\). The normal momentum it carries away per unit area and time is

\[
\Pi=m\int_0^\infty v^2f(v)\,dv .
\]

Integrating by parts, with \(v\) as one factor and \(v\,e^{-av^2}\) as the other,

\[
\int_0^\infty v^2e^{-av^2}dv
=\left[-\frac{v\,e^{-av^2}}{2a}\right]_0^\infty
+\frac1{2a}\int_0^\infty e^{-av^2}dv
=\frac{1}{4a}\sqrt{\frac{\pi}{a}} .
\]

The boundary term vanishes at both ends. Hence

\[
\Pi=\frac{mn}{4a}=\frac{nkT}{2}=\frac p2 .
\]

Density and momentum flux are both halved, and by the same factor for every species. The ratio \(p_2/p_A\) therefore also describes the one-sided vapour that leaves the solid, whether it is expressed through densities or through momentum fluxes.

### The simplest compound: atoms only

Suppose that both elements left as single atoms. Equal loss would mean \(J_A=J_B\), or

\[
\frac{p_A}{\sqrt{2\pi m_AkT}}=\frac{p_B}{\sqrt{2\pi m_BkT}}
\quad\Longrightarrow\quad
\frac{p_B}{p_A}=\sqrt{\frac{m_B}{m_A}} .
\]

The temperature cancels because it is common to both species. For equal masses the two pressures are equal, as symmetry requires. If B is heavier, it needs the larger pressure to leave at the same rate.

### Molecules of several atoms, and the dimer

Now let B leave as molecules B\(_n\) of mass \(m_n\). Each takes \(n\) atoms with it, where \(n\) is now an integer and no longer a density. The atom balance is \(J_A=nJ_n\), so

\[
\frac{p_A}{\sqrt{m_A}}=\frac{n\,p_n}{\sqrt{m_n}}
\quad\Longrightarrow\quad
\frac{p_n}{p_A}=\frac1n\sqrt{\frac{m_n}{m_A}} .
\]

For \(n=1\) this returns the previous result. For \(n=2\) it is the ratio stated at the start. Each step can be reversed, so within the assumptions the condition is both necessary and sufficient.

When the pressures do not have this ratio, the same fluxes tell how unequal the losses are:

\[
\frac{\text{B atoms lost}}{\text{A atoms lost}}
=\frac{2J_2}{J_A}
=2\,\frac{p_2}{p_A}\sqrt{\frac{m_A}{m_2}}
=\frac{p_2/p_A}{r}.
\]

A pressure ratio above \(r\) means that B is lost faster.

A closed vessel gives a different condition. If the vapour at rest in it contains A and B atoms in equal numbers, the densities obey \(n_A=2n_2\), and at one temperature \(p_2/p_A=1/2\). No speed enters, because nothing has to leave. The two conditions agree when \(m_2=m_A\), since then atoms and dimers have the same mean speed.

For gallium arsenide the atom is Ga, of mass 69.723 u, and the dimer is As\(_2\), of mass 149.843 u. Thus

\[
r=\frac12\sqrt{\frac{149.843}{69.723}}
 =\frac12\sqrt{2.1491}=0.733 .
\]

If the closed-vessel ratio \(1/2\) were imposed on a surface in vacuum, the arsenic loss per gallium atom would be \(0.5/0.733=0.682\). About a third of the arsenic needed for equal loss would be missing.

The formula was tested by integrating the velocity distributions numerically and searching for the pressures at which the atom losses are equal. This gave 0.7330 for Ga and As\(_2\). Two artificial pairs, with \((m_A,m_2)\) equal to \((115,62)\) u and \((10,250)\) u, also agreed with the formula, to within one part in \(10^7\).

### What fixes the individual pressures

The balance of atoms fixes a ratio. A second relation is needed for the pressures themselves, and it comes from the solid. I assume that evaporation is slow enough for the surface to keep its internal equilibrium. Then the chemical potentials that A and B have at the surface add up to that of the compound:

\[
\mu_A+\mu_B=\mu_{AB}.
\]

The balancing vapour has the same \(\mu_A\), and its dimers satisfy \(\mu_2=2\mu_B\), since a dimer is made of two B atoms. Hence

\[
\mu_A+\tfrac12\mu_2=\mu_{AB}.
\]

For an ideal gas the molar chemical potential is \(\mu_i=\mu_i^\circ+RT\ln p_i\), where \(p_i\) is the numerical value of the pressure in bar and \(R\) is the gas constant. Substitution gives

\[
RT\ln\!\left(p_A\sqrt{p_2}\right)
=-\left(\mu_A^\circ+\tfrac12\mu_2^\circ-\mu_{AB}\right).
\]

The bracket is the standard Gibbs energy of the reaction in which one formula unit of solid becomes one atom A and half a dimer. Write it as \(H-TS\), with \(H\) the enthalpy and \(S\) the entropy of that reaction. Then

\[
p_A\sqrt{p_2}=K,\qquad
K=\exp\!\left(\frac SR-\frac H{RT}\right).
\]

The unit of \(K\) is bar\(^{3/2}\) when the pressures are written with their unit.

The compound may contain a slight surplus of one element. At constant temperature and pressure the Gibbs–Duhem relation for a solid with equal numbers of A and B reads \(d\mu_A+d\mu_B=0\). While the surplus is a very small fraction of the atoms, the sum \(\mu_A+\mu_B\) therefore stays nearly fixed, although the separate potentials can shift much more. This is why \(K\) can be constant although \(p_A\) and \(p_2\) vary widely: a small surplus of B raises \(p_2\) and lowers \(p_A\).

Inserting the congruence condition \(p_2=rp_A\) gives

\[
K=p_A\sqrt{r\,p_A}=\sqrt r\,p_A^{3/2}
\quad\Longrightarrow\quad
p_A=\left(\frac K{\sqrt r}\right)^{2/3}.
\]

The dimer pressure follows from multiplication by \(r\):

\[
p_2=r\,K^{2/3}r^{-1/3}=(rK)^{2/3}.
\]

For a very heavy dimer, \(r\) is large. At fixed \(K\) the congruent dimer pressure then rises and the atom pressure falls, which compensates for the slowness of the dimers.

### Gallium arsenide at 850 K

The example is a GaAs surface in a molecular-beam chamber with the arsenic beam off. For illustration I use the round values \(H=475\) kJ/mol and \(S=215\) J/(mol K) for the evaporation reaction, both taken as independent of temperature. At 850 K,

\[
\ln K=\frac{215}{8.314}-\frac{475000}{8.314\times850}
=25.86-67.21=-41.35,
\]

which gives \(K=1.10\times10^{-18}\) bar\(^{3/2}\). The congruent gallium pressure is

\[
p_A=\left(\frac{1.099\times10^{-18}}{\sqrt{0.7330}}\right)^{2/3}\text{bar}
=1.18\times10^{-12}\ \text{bar}
=8.9\times10^{-10}\ \text{Torr}.
\]

Multiplication by 0.733 gives \(p_2=6.5\times10^{-10}\) Torr. The flux formula yields \(1.28\times10^{11}\) Ga atoms and \(6.39\times10^{10}\) dimers per cm\(^2\) and second. Their ratio is two to one, as the balance demands.

To express this as a thickness, take a rough cubic cell edge of 0.565 nm with four GaAs pairs in each cell. The pair density is \(4/(0.565\ \text{nm})^3=2.22\times10^{22}\) cm\(^{-3}\). The surface therefore recedes at

\[
\frac{1.28\times10^{11}}{2.22\times10^{22}}\ \frac{\text{cm}}{\text{s}}
=5.8\times10^{-12}\ \frac{\text{cm}}{\text{s}}
\approx0.2\ \frac{\text{nm}}{\text{h}} .
\]

This rate illustrates the calculation and is not a prediction for real GaAs. Tabulated formation enthalpies differ from source to source. They tend to give a lower \(H\), around 450 kJ/mol, and pressures and rates from several times to several tens of times higher. The exponential makes the result this sensitive: an error of 5 kJ/mol in \(H\) alone changes the pressures by the factor \(\exp[2\times5000/(3\times8.314\times850)]=1.6\).

### A minimum at fixed temperature

The relation \(p_A\sqrt{p_2}=K\) leaves one free variable at fixed temperature. Choose \(y=\ln p_2\). Since \(p_A=Ke^{-y/2}\), the fluxes vary as \(J_A\propto e^{-y/2}\) and \(J_2\propto e^{y}\). The total number of molecules leaving per unit area and time, \(F=J_A+J_2\), has the derivatives

\[
\frac{dF}{dy}=-\frac12J_A+J_2,\qquad
\frac{d^2F}{dy^2}=\frac14J_A+J_2>0 .
\]

The first vanishes when \(J_A=2J_2\), which is the congruence condition. Because the second is positive, this is the minimum. At fixed \(K\) and \(T\), the congruent surface thus emits fewer molecules than any other surface allowed by the mass-action relation.

The same calculation for the total pressure replaces \(J_A\) and \(J_2\) by \(p_A\) and \(p_2\), which depend on \(y\) in the same way. Its minimum lies at \(p_2/p_A=1/2\), the closed-vessel value. Numerical minimization for the GaAs example gave 0.7330 for the flux and 0.5000 for the pressure.

The quantity that is least is the number of molecules and not the evaporated mass. For the mass flux \(m_AJ_A+m_2J_2\), the condition would be \(m_2J_2=m_AJ_A/2\), which differs from congruence unless \(m_2=m_A\).

## Second half: approach to congruence, its temperature limit and corrections

The symbols carried over are these. Atoms A of mass \(m_A\) and dimers B\(_2\) of mass \(m_2\) have balancing pressures \(p_A\) and \(p_2\) and fluxes \(J_i=p_i/\sqrt{2\pi m_ikT}\). The solid imposes \(p_A\sqrt{p_2}=K\), with \(K=\exp(S/R-H/RT)\) and pressures in bar. Equal loss requires \(p_2/p_A=r=\tfrac12\sqrt{m_2/m_A}\), and then \(p_A=(K/\sqrt r)^{2/3}\). For any other pressures, the number of B atoms lost per A atom is \((p_2/p_A)/r\). The total molecular flux is \(F=J_A+J_2\), and \(y=\ln p_2\). For the GaAs example at 850 K, \(r=0.733\) and \(p_A=8.9\times10^{-10}\) Torr.

We now have the pressure ratio needed for equal loss of A and B, the individual congruent pressures set by the solid, and the result that congruence minimizes the total molecular flux at fixed \(K\) and \(T\). It remains to see whether a surface reaches this state by itself, how the rate varies with temperature, where liquid A sets a limit, and how other species, unequal evaporation coefficients and incident beams change the ratio.
